Forouhi-Bloomer index and Tauc-Lorentz permittivity: Kramers-Kronig form and f-sum

Conventions. Fields vary as exp(−iωt), E = ħω, N = n + ik is the complex index and ε = ε1 + iε2 = N². The medium is linear, local, non-magnetic and passive, so k ≥ 0 for E > 0. P∫ is a principal value; a star is complex conjugation.

Forouhi-Bloomer (FB) absorption:
k(E) = A(E − Eg)²/D(E), D(E) = E² − BE + C, with A, B, C, Eg > 0 and 4C > B².
Continued form: this k is used at all real E.
Cut form: this k is used for E > Eg, and k = 0 for 0 ≤ E ≤ Eg.
Abbreviations: Q = ½√(4C − B²), z = B/2 − iQ. Then D = (E − z)(E − z*) and |z|² = C.

Tauc-Lorentz (TL) absorption, with amplitude T (an energy), Eg ≥ 0 and 0 < Γ/2 < E0:
ε2(E) = T E0 Γ (E − Eg)² / {E[(E² − E0²)² + Γ²E²]} for E > Eg, and ε2 = 0 for 0 ≤ E ≤ Eg.

PROBLEM 1. One pole

Let F(E) = f/(E − z), with f a complex constant and Im z < 0. Show that for real E
Re F(E) = (1/π) P∫ Im F(E′)/(E′ − E) dE′, taken from −∞ to ∞.

Solution.
Integrate F(E′)/(E′ − E) along the real axis, pass above E′ = E on a small semicircle, and close with a large semicircle of radius R in the upper half-plane.
- F has its pole in the lower half-plane, so the closed contour gives 0.
- On the large arc the integrand falls as 1/R² and the length is πR, so the arc gives 0 as R → ∞.
- The small semicircle runs clockwise and gives −iπF(E).

Hence P∫ F(E′)/(E′ − E) dE′ = iπF(E). The imaginary part of this equation is the claim.

A constant added to Im F changes nothing, because P∫ dE′/(E′ − E) = 0 when the limits are taken symmetrically about E. An absorption that tends to a constant A can therefore be transformed through k − A.

PROBLEM 2. Closed FB index

Take the continued form and write n∞ for the limit of n at large |E|. Find n(E).

Solution.
Since k → A, the function k − A vanishes at infinity and has the simple poles z and z*:
k − A = r/(E − z) + r*/(E − z*).
The residue is r = A(z − Eg)²/(z − z*). With z − z* = −2iQ this is r = iA(z − Eg)²/(2Q).

Look for F = f/(E − z) with Im F = k − A. Because Im F = (F − F*)/(2i), the pole at z requires f = 2ir = −(A/Q)(z − Eg)². Problem 1 gives n − n∞ = Re F, so

N(E) = n∞ + iA − (A/Q)(z − Eg)²/(E − z).

Multiply numerator and denominator of F by E − z* and take the real part:

n(E) = n∞ + (B0 E + C0)/(E² − BE + C),
B0 = −(A/Q) Re (z − Eg)²,
C0 = (A/Q) Re [(z − Eg)² z*].

First bracket: Re (z − Eg)² = (B/2 − Eg)² − Q² = B²/2 − Eg B + Eg² − C.
Second bracket: (z − Eg)² z* = Cz − 2Eg C + Eg² z*, with real part (Eg² + C)B/2 − 2Eg C.

Result:
B0 = (A/Q)(−B²/2 + Eg B − Eg² + C),
C0 = (A/Q)[(Eg² + C)B/2 − 2Eg C].

The constant n∞ is not fixed by k.

PROBLEM 3. Parity

A real field produces a real polarisation, which requires N(−E) = N(E)* at real E: n is even and k is odd.
(a) Does the continued form comply?
(b) What happens if the cut form is extended as an odd function?

Solution.
(a) No. The continued k is positive at every real E except Eg, where it is zero. Oddness would need k(−E) = −k(E), hence k(E) = k(−E) = 0 at every E.

The index shows the same defect. Its slope at zero energy is
n′(0) = (B0 C + B C0)/C²,
whereas a differentiable even function has slope 0.

(b) For odd k the contributions of E′ and −E′ combine through 1/(E′ − E) + 1/(E′ + E) = 2E′/(E′² − E²). With N → 1 at high energy the relation reads
n(E) − 1 = (2/π) P∫ E′k(E′)/(E′² − E²) dE′, from 0 to ∞.
For FB the integrand tends to A/E′. With an upper limit Λ the right side grows as (A ln Λ)/(π/2), so the relation gives no finite index.

A difference of indices survives. At fixed Λ subtract the value at E = 0, using
E′/(E′² − E²) − 1/E′ = E²/[E′(E′² − E²)].
The new integrand falls as 1/E′³, so Λ → ∞ is allowed. For E < Eg

Δ(E) = n(E) − n(0) = (2E²/π) ∫ k(E′)/[E′(E′² − E²)] dE′, from Eg to ∞.

Δ is even in E. It is the dispersion that belongs to the cut k with correct parity.

PROBLEM 4. f-sum of the FB form

For non-relativistic electrons of density Ne the f-sum rule states, with integrals from 0 to ∞,
∫ E ε2 dE = (π/2)Ep², ∫ E k dE = (π/4)Ep², Ep² = ħ²Ne e²/(ε0 me).
Evaluate the second integral for the cut form up to Λ > Eg.

Solution.
Put p = B − 2Eg and s = pB + Eg² − C. Polynomial division gives
k = A + A(pE + Eg² − C)/D,
Ek = A[E + p + (sE − pC)/D].
Split the last numerator as sE − pC = (s/2)(2E − B) + (sB/2 − pC). Integration from Eg to Λ yields

K(Λ) = A{ (Λ² − Eg²)/2 + p(Λ − Eg) + (s/2) ln[D(Λ)/D(Eg)] + [(sB/2 − pC)/Q] [arctan((Λ − B/2)/Q) − arctan((Eg − B/2)/Q)] }.

The first term dominates at large Λ, so K(Λ)/Λ² → A/2. The integral diverges, and no finite electron density satisfies the rule.

The rule for ε2 fails too. With the closed index of Problem 2, ε2/2 = nk → n∞A, and for n∞ > 0 the integral of Eε2 grows as n∞AΛ².

PROBLEM 5. f-sum of the TL form

Find the high-energy tail of the TL ε2 and evaluate S = ∫ E ε2 dE from 0 to ∞.

Solution.
For E → ∞ the braces in the denominator tend to E⁵ and the numerator to T E0 Γ E². Hence
ε2 → T E0 Γ/E³.
Then Eε2 falls as 1/E² and S converges.

To evaluate S put a = √(E0² − Γ²/4) and ζ = a + iΓ/2. Then |ζ|² = E0² and ζ² = E0² − Γ²/2 + iaΓ, so
(E² − E0²)² + Γ²E² = (E² − ζ²)(E² − ζ*²).
Since ζ² − ζ*² = 2iaΓ, the reciprocal of this product equals (1/(aΓ)) Im [1/(E² − ζ²)]. Thus
S = (T E0/a) Im ∫ (E − Eg)²/(E² − ζ²) dE, from Eg to ∞,
where the imaginary part is taken before the upper limit goes to infinity. Partial fractions:
(E − Eg)²/(E² − ζ²) = 1 + [(ζ − Eg)²/(2ζ)]/(E − ζ) − [(ζ + Eg)²/(2ζ)]/(E + ζ).

Integrate to Λ with principal logarithms. The imaginary parts of E − ζ and E + ζ keep their signs along the path, so no branch cut is crossed. At the upper limit the terms that do not vanish are Λ and −2Eg ln(Λ/E0), both real. The lower limit leaves

S = (T E0/a) Im { [(ζ + Eg)² ln((ζ + Eg)/E0) − (ζ − Eg)² ln((Eg − ζ)/E0)] / (2ζ) }.

Check at Eg → 0: ln(ζ/E0) − ln(−ζ/E0) = iπ, so the braces become iπζ/2 with imaginary part πa/2. This gives S = πT E0/2.
For Eg > 0 one has (E − Eg)² < E² over the range of integration, and therefore S < πT E0/2.

PROBLEM 6. One layer on a substrate

Light falls normally from vacuum on a transparent layer (real index n, thickness d) on a substrate of real index ns. Find the reflectance R at vacuum wavelength λ, and its value for nd = λ/4.

Solution.
The interface amplitudes are r1 = (1 − n)/(1 + n) and r2 = (n − ns)/(n + ns). One crossing of the layer adds the phase φ = 2πnd/λ. The sum over all internal reflections is a geometric series:
r = [r1 + r2 exp(2iφ)]/[1 + r1 r2 exp(2iφ)].
The squared modulus is
R = [r1² + r2² + 2r1r2 cos 2φ]/[1 + r1²r2² + 2r1r2 cos 2φ].
For nd = λ/4, exp(2iφ) = −1 and r = (ns − n²)/(ns + n²). The reflectance vanishes for n² = ns.

PROBLEM 7. Amorphous Si3N4 antireflection layer

A model layer of amorphous Si3N4 has these assumed FB parameters: A = 0.4, B = 16 eV, C = 70 eV², Eg = 4.5 eV, n∞ = 1.7. The substrate has the assumed index ns = 3.9 at both wavelengths used, without absorption. The assumed mass density of the layer is 3.0 g/cm³. The layer is a quarter wave thick at λ1 = 600 nm and is also used at λ2 = 400 nm.

For comparison take a TL model with the same Eg, assumed E0 = 9 eV and Γ = 6 eV, and
ε1(E) = 1 + (2/π) P∫ E′ε2(E′)/(E′² − E²) dE′, from 0 to ∞.
Its T is chosen so that both models have the same index at λ1.

(a) Find the thickness and the reflectance at λ1.
(b) Compare the predictions at λ2.
(c) Compare the electron counts.

Solution.
(a) The photon energies are E1 = 2.07 eV and E2 = 3.10 eV. Both lie below Eg, where the cut k and the TL ε2 vanish.

Problem 2 gives Q = 2.45 eV, B0 = −1.02 eV and C0 = 15.0 eV². The index at λ1 is n = 2.013. The thickness is d = λ1/(4n) = 74.5 nm, and Problem 6 gives R = 0.037 %.

(b) From E = 0 to E1 the closed form raises the index by 0.0988. The transform Δ(E1) of Problem 3, with correct parity and the same cut k, gives 0.0274. The closed form thus overstates the rise by more than a factor of three. Its slope at E = 0 is 0.0345 per eV instead of 0.

For λ2 each model starts from the common n at λ1. The parity-correct index is n + Δ(E2) − Δ(E1). For TL, ε1 − 1 is proportional to T; matching at λ1 gives T = 154 eV, and n = √ε1 below the gap.

Model | n at λ2 | R (%) at λ2
FB, closed form | 2.095 | 24.4
FB, cut k with odd extension | 2.052 | 22.8
TL | 2.064 | 23.2

The closed form gives the largest index and the largest reflectance of the three. Between the first two rows the absorption above Eg is the same, so their difference comes from the continuation of k to energies below Eg.

(c) With atomic numbers 14 for Si and 7 for N, one formula unit Si3N4 holds 70 electrons. With atomic masses of 28.085 amu for Si and 14.007 amu for N, the assumed density corresponds to 1.29 × 10²² formula units per cm³.

The f-sum up to Λ, expressed as electrons per formula unit, follows from K(Λ) for FB and from the integral of Eε2 for TL:

Λ in eV | FB | TL
20 | 10.7 | 18.3
60 | 67.2 | 26.6
200 | 620 | 29.8
∞ | diverges | 31.3

The FB count reaches all 70 electrons at Λ = 61.4 eV. Since Ek > 0 above Eg, any higher limit counts more electrons than the layer contains. The TL count converges, and its limit stays below the number present.

For this model layer the two defects of FB are separate. The constant tail k → A destroys the f-sum, and the missing odd parity distorts the dispersion in the transparent range where the coating works. TL has an odd ε2 by construction of its transform and a tail 1/E³, so it avoids both.